# Transport and quantum lifetimes for remote charges in a silicon gate stack: a numerical check

```python
# Claim under test: for remote charges in a uniform oxide without a nearby gate,
# at distance d from a degenerate 2D layer,
#   tau_t / tau_q -> (2 kF d)^2   when kF*d >> 1 and s*d >> 1.
# tau_t: transport lifetime, tau_q: quantum lifetime, kF: Fermi wave number,
# s: Thomas-Fermi screening wave number, q: in-plane wave-number transfer,
# W(q): screened potential energy of one remote charge (eV nm^2).
# Internal units: nm and eV. Zero temperature unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

pi = np.pi
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
COUL = const.e / const.epsilon_0 * 1e9                     # e^2/eps0, eV nm
HBAR_PS = const.hbar / const.e * 1e12                      # eV ps

# Inputs (illustrative silicon values; oxides under high-k films are often
# only 0.5-1 nm thick, too thin for the limiting law)
density = 0.1            # nm^-2, equals 1e13 cm^-2
distance = 3.0           # nm
valleys = 2
mass, mass_z = 0.19, 0.916
eps_si, eps_ox, eps_hk = 11.7, 3.9, 20.0
charge_density = 0.05    # nm^-2, equals 5e12 cm^-2
gate_gap = 2.0           # nm, from remote charges to metal gate
other_mobility = 1000.0  # cm^2/Vs, isotropic short-range scatterer

kF = np.sqrt(4 * pi * density / (2 * valleys))
dos_one = mass / (2 * pi * HBAR2_M0)     # one spin, one valley
dos = 2 * valleys * dos_one
fermi_energy = HBAR2_M0 * kF**2 / (2 * mass)
s = COUL * dos / (eps_si + eps_ox)
law = (2 * kF * distance)**2

# Angular quadrature on a logarithmic variable resolves small angles
nodes, weights = np.polynomial.legendre.leggauss(500)
log_angle = 15 * (nodes + 1)
theta = pi * np.exp(-log_angle)
theta_weight = 15 * weights * theta


def angular_integrals(potential, k):
    """Integrals of W^2 and W^2 (1-cos theta) over 0..pi."""
    q = 2 * np.multiply.outer(k, np.sin(theta / 2))
    w2 = potential(q)**2
    return w2 @ theta_weight, w2 @ (theta_weight * 2 * np.sin(theta / 2)**2)


def lifetime_ratio(potential, k=kF):
    quantum, transport = angular_integrals(potential, k)
    return quantum / transport


def sheet_potential(q, d=distance, dos_screen=dos):
    return COUL * np.exp(-q * d) / ((eps_si + eps_ox) * q + COUL * dos_screen)


def stack_potential(q, eps_film, gap=None, d=distance):
    """Film of permittivity eps_film behind the charges; gap=None: no metal."""
    r = eps_film / eps_ox
    if gap is not None:
        r = r / np.tanh(q * gap)
    th = np.tanh(q * d)
    transfer = 1 / (np.cosh(q * d) * (1 + r * th))
    admittance = q * eps_ox * (th + r) / (1 + r * th)
    return COUL * transfer / (q * eps_si + admittance + COUL * dos)


# Count discrete states in a square box inside the Fermi circle
box = 4000.0
dk = 2 * pi / box
half = int(1.1 * kF / dk)
axis = dk * np.arange(-half, half + 1)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
k_squared = kx**2 + ky**2
count = np.count_nonzero(k_squared < kF**2)
assert abs(2 * valleys * count / box**2 / density - 1) < 2e-3
assert abs(dos * fermi_energy / (2 * valleys * count / box**2) - 1) < 2e-3


# Static polarization from its definition, one momentum integral done as a chord
def polarization_over_dos(q):              # q in units of kF
    def chord(p):
        return 2 * np.sqrt(max(0.0, 1 - p * p))

    def integrand(p):
        return (chord(p - q / 2) - chord(p + q / 2)) / (p * q)
    cut = abs(q / 2 - 1)
    total = quad(integrand, 0, cut, limit=200)[0]
    total += quad(integrand, cut, q / 2 + 1, limit=200)[0]
    return total / pi


for q_test in (0.3, 1.0, 1.9):
    assert abs(polarization_over_dos(q_test) - 1) < 1e-5
assert polarization_over_dos(2.5) < 0.9    # constancy ends beyond 2 kF


# Poisson equation with induced sheet charge, solved by finite volumes
def poisson_potential(q, eps_film, gap, d=distance, depth=50.0, h=0.02):
    i_charge = round(gap / h)
    i_layer = i_charge + round(d / h)
    total = i_layer + round(depth / h)
    eps = np.full(total, eps_si)
    eps[:i_layer] = eps_ox
    eps[:i_charge] = eps_film
    left, right = eps[:-1], eps[1:]
    diagonal = (left + right) / h + q**2 * h * (left + right) / 2
    diagonal[i_layer - 1] += COUL * dos
    bands = np.zeros((3, total - 1))
    bands[0, 1:] = -right[:-1] / h
    bands[1] = diagonal
    bands[2, :-1] = -left[1:] / h
    source = np.zeros(total - 1)
    source[i_charge - 1] = COUL
    return solve_banded((1, 1), bands, source)[i_layer - 1]


for q_test in (0.3, 0.8):
    open_numeric = poisson_potential(q_test, eps_ox, 50.0)
    assert abs(open_numeric / sheet_potential(q_test) - 1) < 1e-3
    for film in (eps_ox, eps_hk):
        numeric = poisson_potential(q_test, film, gate_gap)
        assert abs(numeric / stack_potential(q_test, film, gate_gap) - 1) < 1e-3
    thick = poisson_potential(q_test, eps_hk, 50.0)
    assert abs(thick / stack_potential(q_test, eps_hk) - 1) < 1e-3

# Level widths hbar/tau from angular integrals
prefactor = charge_density * 2 * dos_one
quantum_integral, transport_integral = angular_integrals(sheet_potential, kF)
width_q = prefactor * quantum_integral
width_t = prefactor * transport_integral
full_ratio = width_q / width_t

# Golden-rule sum over box states; Gaussian replaces the energy delta function
eta = 0.001
energy_offset = HBAR2_M0 * k_squared / (2 * mass) - fermi_energy
near = np.abs(energy_offset) < 7 * eta
xs, ys = kx[near], ky[near]
delta = np.exp(-energy_offset[near]**2 / (2 * eta**2)) / (eta * np.sqrt(2 * pi))
terms = sheet_potential(np.hypot(xs - kF, ys))**2 * delta
golden = 2 * pi * charge_density / box**2
assert abs(golden * terms.sum() / width_q - 1) < 0.01
golden_t = golden * np.sum(terms * (1 - xs / np.hypot(xs, ys)))
assert abs(golden_t / width_t - 1) < 0.01

# Boltzmann equation as a collision matrix on the Fermi circle
n_angle = 720
angle = 2 * pi * np.arange(n_angle) / n_angle
transfer_q = 2 * kF * np.abs(np.sin((angle[:, None] - angle) / 2))
rates = charge_density * dos_one * sheet_potential(transfer_q)**2 * 2 * pi / n_angle
out_rate = rates.sum(axis=1)
collision = np.diag(out_rate) - rates
# The uniform term removes the particle-number null mode only
response = np.linalg.solve(collision + 1 / n_angle, np.cos(angle))
assert np.allclose(response * width_t, np.cos(angle), atol=3e-3)
assert abs(out_rate[0] / width_q - 1) < 3e-3


# Limits and first corrections, with kF = 1 and given s*d
def scaled_ratio(kfd, sd=np.inf):
    ratio = lifetime_ratio(lambda q: np.exp(-q * kfd) / (1 + q * kfd / sd), 1.0)
    return ratio / (2 * kfd)**2


assert abs(scaled_ratio(1000, 1e4) - 1) < 1e-3
assert abs((1 - scaled_ratio(20)) * 80**2 / 5 - 1) < 0.02
assert abs((scaled_ratio(1000, 1000) - 1) * 1000 / 2 - 1) < 0.01
assert abs(scaled_ratio(200, 1e-4) * 1e-4 - 1) < 0.02
perfect_ratio = scaled_ratio(kF * distance) * law
assert perfect_ratio < law and perfect_ratio < full_ratio

# Finite thickness: density b^3 z^2 exp(-b z)/2, b from minimum energy
tail_integral = quad(lambda x: (np.exp(-x) * (1 + x + x * x / 2))**2, 0, 60)[0]


def variational_energy(b):
    kinetic = HBAR2_M0 * b**2 / (8 * mass_z)
    return kinetic + COUL * density / (2 * eps_si) * tail_integral / b


b = minimize_scalar(variational_energy, bounds=(0.2, 10), method="bounded",
                    options={"xatol": 1e-9}).x
b_formula = (33 * mass_z * COUL * density / (8 * eps_si * HBAR2_M0))**(1 / 3)
assert abs(b / b_formula - 1) < 1e-5
centroid = 3 / b
oxide_part = distance - centroid
assert oxide_part > 0


def self_form(q):
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)


def profile(z):
    return b**3 * z**2 * np.exp(-b * z) / 2


q_test = 0.5
double = 2 * dblquad(lambda z2, z1: profile(z1) * profile(z2)
                     * np.exp(-q_test * (z1 - z2)), 0, 30 / b, 0, lambda z: z)[0]
assert abs(double / self_form(q_test) - 1) < 1e-5
remote_numeric = quad(lambda z: profile(z) * np.exp(-q_test * z), 0, 40 / b)[0]
assert abs(remote_numeric / (b / (b + q_test))**3 - 1) < 1e-6


def thick_potential(q):
    remote = (b / (b + q))**3
    image = (eps_si - eps_ox) / (eps_si + eps_ox)
    layer = (self_form(q) + image * remote**2) * (eps_si + eps_ox) / (2 * eps_si)
    return (COUL * remote * np.exp(-q * oxide_part)
            / ((eps_si + eps_ox) * q + COUL * dos * layer))


# Exchange hole in the screening: Hubbard local-field factor
def hubbard_potential(q):
    local_field = q / (2 * valleys * np.sqrt(q**2 + kF**2))
    return sheet_potential(q, dos_screen=dos * (1 - local_field))


# Room temperature: energy averages and long-wave thermal screening
kT = const.k * 300 / const.e
mu = kT * np.log(np.expm1(fermi_energy / kT))
dos_hot = dos * (1 - np.exp(-fermi_energy / kT))
x, wx = np.polynomial.legendre.leggauss(200)
top = mu + 20 * kT
energy, w_energy = top * (x + 1) / 2, top * wx / 2
occupation = 1 / (np.exp((energy - mu) / kT) + 1)
assert abs(dos * np.sum(w_energy * occupation) / density - 1) < 1e-5
slope = occupation * (1 - occupation) / kT
assert abs(dos * (np.sum(w_energy * slope)) / dos_hot - 1) < 1e-5
hot_q, hot_t = angular_integrals(lambda q: sheet_potential(q, dos_screen=dos_hot),
                                 np.sqrt(2 * mass * energy / HBAR2_M0))
thermal_weight = w_energy * energy * slope
hot_ratio = np.sum(thermal_weight / hot_t) / np.sum(thermal_weight / hot_q)

# Higher subbands from a triangular well with the mean inversion field
force = COUL * density / (2 * eps_si)      # eV/nm
airy = -ai_zeros(2)[0]
scale_heavy = (HBAR2_M0 * force**2 / (2 * mass_z))**(1 / 3)
scale_light = (HBAR2_M0 * force**2 / (2 * mass))**(1 / 3)
gap_second = (airy[1] - airy[0]) * scale_heavy
gap_fourfold = airy[0] * (scale_light - scale_heavy)
assert min(gap_second, gap_fourfold) > fermi_energy    # triangular well only; a self-consistent well can have a subband below EF
dos_fourfold = 8 * np.sqrt(mass * mass_z) / (2 * pi * HBAR2_M0)


def filling(level, chemical, states):
    return states * kT * np.logaddexp(0, (chemical - level) / kT)


mu_multi = brentq(lambda c: filling(0, c, dos) + filling(gap_second, c, dos)
                  + filling(gap_fourfold, c, dos_fourfold) - density, -1, 1)
upper_fraction = 1 - filling(0, mu_multi, dos) / density

# Remaining sizes
fluctuation = np.sqrt(charge_density / (2 * pi) * quad(
    lambda q: q * sheet_potential(q)**2, 0, 20)[0])
oxide_field = COUL * density / eps_ox * 10             # V/nm to MV/cm
mobility_unit = HBAR_PS * 1e-12 * const.e / (mass * const.m_e) * 1e4
mobility = mobility_unit / width_t
width_other = mobility_unit / other_mobility
total_ratio = (width_q + width_other) / (width_t + width_other)

print(f"electron density = {density * 1e14:.2e} cm^-2")
print(f"distance d = {distance:.1f} nm; valleys = {valleys}")
print(f"masses: in-plane {mass}, normal {mass_z} (free-electron masses)")
print(f"permittivities Si, SiO2, high-k = {eps_si}, {eps_ox}, {eps_hk}")
print(f"remote charge density = {charge_density * 1e14:.1e} cm^-2")
print(f"kF = {kF:.4f} nm^-1")
print(f"Fermi energy = {fermi_energy * 1e3:.1f} meV")
print(f"total density of states = {dos:.3f} eV^-1 nm^-2")
print(f"screening wave number s = {s:.3f} nm^-1")
print(f"kF d = {kF * distance:.3f}; 2 kF d = {2 * kF * distance:.3f}")
print(f"s d = {s * distance:.3f}")
print(f"leading ratio (2 kF d)^2 = {law:.2f}")
print(f"ratio, perfect screening, full circle = {perfect_ratio:.2f}")
print(f"ratio, finite screening, full circle = {full_ratio:.2f}")
print(f"correction 2/(s d) = {2 / (s * distance):.3f}")
print(f"correction -5/(4 kF d)^2 = {-5 / (4 * kF * distance)**2:.3f}")
print(f"angle scale 1/(2 kF d) = {np.degrees(1 / (2 * kF * distance)):.1f} degrees")
print(f"hbar/tau_q = {width_q * 1e3:.3f} meV")
print(f"hbar/tau_t = {width_t * 1e3:.3f} meV")
print(f"tau_q = {HBAR_PS / width_q:.3f} ps")
print(f"tau_t = {HBAR_PS / width_t:.3f} ps")
print(f"remote-charge mobility = {mobility:.0f} cm^2/Vs")
print("d (nm), leading ratio, full ratio, full/leading:")
for d in (3.0, 10.0, 30.0, 100.0):
    value = lifetime_ratio(lambda q: sheet_potential(q, d))
    lead = (2 * kF * d)**2
    print(f"  {d:.0f}, {lead:.2f}, {value:.2f}, {value / lead:.3f}")
print(f"weak-screening test kF d=200, s d=1e-4: "
      f"ratio*s d/(2 kF d)^2 = {scaled_ratio(200, 1e-4) * 1e-4:.4f}")
print(f"charge-to-gate gap = {gate_gap:.1f} nm")
print(f"ratio, SiO2 and metal gate = "
      f"{lifetime_ratio(lambda q: stack_potential(q, eps_ox, gate_gap)):.2f}")
print(f"ratio, thick high-k, no metal = "
      f"{lifetime_ratio(lambda q: stack_potential(q, eps_hk)):.2f}")
print(f"ratio, high-k film and metal gate = "
      f"{lifetime_ratio(lambda q: stack_potential(q, eps_hk, gate_gap)):.2f}")
print(f"layer centroid depth = {centroid:.2f} nm; oxide part = {oxide_part:.2f} nm")
print(f"ratio, finite layer thickness = {lifetime_ratio(thick_potential):.2f}")
print(f"ratio, Hubbard local field = {lifetime_ratio(hubbard_potential):.2f}")
print(f"thermal energy at 300 K = {kT * 1e3:.1f} meV")
print(f"ratio of averaged lifetimes at 300 K = {hot_ratio:.2f}")
print(f"triangular-well gap to second twofold subband = {gap_second * 1e3:.0f} meV")
print(f"triangular-well gap to fourfold subband = {gap_fourfold * 1e3:.0f} meV")
print(f"upper-subband fraction at 300 K, triangular-well gaps = {100 * upper_fraction:.0f} percent")
print(f"rms potential fluctuation = {fluctuation * 1e3:.1f} meV")
print(f"fluctuation / Fermi energy = {fluctuation / fermi_energy:.3f}")
print(f"oxide field between layer and remote charges, no depletion charge = {oxide_field:.2f} MV/cm")
print(f"other isotropic mobility = {other_mobility:.0f} cm^2/Vs")
print(f"ratio of total lifetimes = {total_ratio:.2f}")
print("every check passed")
```

Running it gives:

```
electron density = 1.00e+13 cm^-2
distance d = 3.0 nm; valleys = 2
masses: in-plane 0.19, normal 0.916 (free-electron masses)
permittivities Si, SiO2, high-k = 11.7, 3.9, 20.0
remote charge density = 5.0e+12 cm^-2
kF = 0.5605 nm^-1
Fermi energy = 63.0 meV
total density of states = 1.587 eV^-1 nm^-2
screening wave number s = 1.841 nm^-1
kF d = 1.681; 2 kF d = 3.363
s d = 5.524
leading ratio (2 kF d)^2 = 11.31
ratio, perfect screening, full circle = 9.82
ratio, finite screening, full circle = 13.36
correction 2/(s d) = 0.362
correction -5/(4 kF d)^2 = -0.111
angle scale 1/(2 kF d) = 17.0 degrees
hbar/tau_q = 4.089 meV
hbar/tau_t = 0.306 meV
tau_q = 0.161 ps
tau_t = 2.151 ps
remote-charge mobility = 19914 cm^2/Vs
d (nm), leading ratio, full ratio, full/leading:
  3, 11.31, 13.36, 1.182
  10, 125.66, 137.53, 1.094
  30, 1130.97, 1170.14, 1.035
  100, 12566.37, 12701.07, 1.011
weak-screening test kF d=200, s d=1e-4: ratio*s d/(2 kF d)^2 = 1.0014
charge-to-gate gap = 2.0 nm
ratio, SiO2 and metal gate = 6.62
ratio, thick high-k, no metal = 33.54
ratio, high-k film and metal gate = 6.00
layer centroid depth = 1.52 nm; oxide part = 1.48 nm
ratio, finite layer thickness = 7.20
ratio, Hubbard local field = 11.70
thermal energy at 300 K = 25.9 meV
ratio of averaged lifetimes at 300 K = 23.02
triangular-well gap to second twofold subband = 110 meV
triangular-well gap to fourfold subband = 101 meV
upper-subband fraction at 300 K, triangular-well gaps = 22 percent
rms potential fluctuation = 8.1 meV
fluctuation / Fermi energy = 0.128
oxide field between layer and remote charges, no depletion charge = 4.64 MV/cm
other isotropic mobility = 1000 cm^2/Vs
ratio of total lifetimes = 1.59
every check passed
```
